# Four-terminal resistance of a barrier read by weak point probes: a program that tests the result

```python
"""
Result under test: two weak point probes on opposite sides of a barrier in a
single-channel, spin-degenerate wire read a four-terminal resistance that
ranges from -(h/2e^2) sqrt(R)/T to +(h/2e^2) sqrt(R)/T as they are moved.

Symbols: T, R  transmission and reflection probability of the bare barrier
         r_left, r_right  reflection amplitudes for waves from left and right
         k, hv   wave number (1/nm) and hbar times velocity (meV nm)
         Gamma   probe strength (meV nm); gamma = Gamma/hv, dimensionless
         n1, n2  densities of the unit waves sent in from left and right
Terminals (array indices): 0 left reservoir, 1 right reservoir, 2 left probe,
3 right probe. The names mu3, f3, V3 and mu4, f4, V4 count terminals from one,
so 3 there means the left probe and 4 the right probe.
Resistances inside the program are in units of h/2e^2.
The barrier is a dense row of real delta spikes, solved without approximation;
a probe is a point absorber -i Gamma/2 whose lost flux enters the probe lead.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

MASS_RATIO = 0.07
FERMI = 10.0            # meV
HEIGHT, WIDTH = 15.0, 10.0   # meV, nm
X_MIN = 20.0            # nm, least distance of a probe from the barrier centre
MEV = const.e * 1e-3
KINETIC = const.hbar**2 / (2 * MASS_RATIO * const.m_e) / MEV * 1e18  # meV nm^2
UNIT_KOHM = const.h / (2 * const.e**2) / 1e3
K_B = const.k / MEV     # meV/K


def make_barrier(profile, width, count=60):
    step = width / count
    x = -width / 2 + step * (np.arange(count) + 0.5)
    return x, profile(x) * step


def wave_data(energy):
    k = np.sqrt(energy / KINETIC)
    return k, 2 * KINETIC * k


def scatter(energy, x, strength):
    """Solve for both incoming unit waves and the Green function at all x."""
    k, hv = wave_data(energy)
    free = -1j / hv * np.exp(1j * k * np.abs(x[:, None] - x[None, :]))
    system = np.eye(len(x)) - free * strength[None, :]
    incoming = np.column_stack([np.exp(1j * k * x), np.exp(-1j * k * x)])
    solved = np.linalg.solve(system, np.hstack([incoming, free]))
    psi, green = solved[:, :2], solved[:, 2:]
    # row 0: outgoing to the left, row 1: outgoing to the right
    outgoing = np.vstack([np.exp(1j * k * x), np.exp(-1j * k * x)])
    amp = -1j / hv * (outgoing * strength) @ psi
    amp[1, 0] += 1
    amp[0, 1] += 1
    emitted = outgoing + (outgoing * strength) @ green
    return amp, psi, green, emitted, hv


def probabilities(energy, barrier, x_left, x_right, Gamma):
    """All sixteen probabilities P[to, from] with both probes attached."""
    x = np.append(barrier[0], [x_left, x_right])
    u = np.append(barrier[1].astype(complex), [-0.5j * Gamma] * 2)
    amp, psi, green, emitted, hv = scatter(energy, x, u)
    P = np.zeros((4, 4))
    P[:2, :2] = np.abs(amp)**2
    P[2:, :2] = Gamma / hv * np.abs(psi[-2:])**2
    P[:2, 2:] = Gamma / hv * np.abs(emitted[:, -2:])**2
    P[2:, 2:] = np.abs(np.eye(2) - 1j * Gamma * green[-2:, -2:])**2
    return P


def resistance(P):
    """Impose zero current in both probes and return (mu3-mu4)/current."""
    K = np.eye(4) - P
    mu = np.linalg.solve(K[2:, 2:], -K[2:, 0])
    return (mu[0] - mu[1]) / (K[0, 0] + K[0, 2:] @ mu)


def densities(energy, barrier, points):
    """n1, n2 at given points with no probe attached."""
    points = np.atleast_1d(points)
    x = np.append(barrier[0], points)
    u = np.append(barrier[1], np.zeros(len(points)))
    return np.abs(scatter(energy, x, u)[1][-len(points):])**2


def reading(n):
    return n[..., 0] / (n[..., 0] + n[..., 1])


k_f, hv_f = wave_data(FERMI)
period = np.pi / k_f


def extreme_positions(amp, phase):
    """First places beyond X_MIN where the interference phase equals phase."""
    left0 = (np.angle(amp[0, 0]) - phase) / (2 * k_f)
    right0 = (phase - np.angle(amp[1, 1])) / (2 * k_f)
    return (-X_MIN - (-X_MIN - left0) % period,
            X_MIN + (right0 - X_MIN) % period)


rectangle = make_barrier(lambda x: HEIGHT + 0 * x, WIDTH)
cases = {
    "rectangle": rectangle,
    "ramp": make_barrier(lambda x: 25.0 * (x + 7.0) / 14.0, 14.0),
    "well": make_barrier(lambda x: -20.0 + 0 * x, 10.0),
}

# Blind search for the extremes, and the full position dependence
weak = 1e-5 * hv_f
search_rows = []
largest_map_error = 0.0
for name, barrier in cases.items():
    amp = scatter(FERMI, *barrier)[0]
    T, R = abs(amp[1, 0])**2, abs(amp[0, 0])**2
    assert abs(T + R - 1) < 1e-10
    lefts = -X_MIN - period * np.arange(16) / 16
    rights = X_MIN + period * np.arange(16) / 16
    table = np.zeros((16, 16))
    for i, xl in enumerate(lefts):
        for j, xr in enumerate(rights):
            P = probabilities(FERMI, barrier, xl, xr, weak)
            assert np.allclose(P.sum(axis=0), 1, atol=1e-10)
            assert np.allclose(P.sum(axis=1), 1, atol=1e-10)
            table[i, j] = resistance(P)
    cos_l = np.cos(np.angle(amp[0, 0]) - 2 * k_f * lefts)[:, None]
    cos_r = np.cos(np.angle(amp[1, 1]) + 2 * k_f * rights)[None, :]
    formula = (1 - T / 2 * (1 / (1 + np.sqrt(R) * cos_l)
                            + 1 / (1 + np.sqrt(R) * cos_r))) / T
    largest_map_error = max(largest_map_error, np.abs(table - formula).max())
    found = []
    for sign in (-1, 1):
        i, j = np.unravel_index(np.argmax(sign * table), table.shape)
        best = minimize(
            lambda p: -sign * resistance(
                probabilities(FERMI, barrier, p[0], p[1], weak)),
            [lefts[i], rights[j]], method="Nelder-Mead",
            options={"xatol": 1e-4, "fatol": 1e-9})
        found.append(-sign * best.fun)
    bound = np.sqrt(R) / T
    # tolerance covers the finite probe strength gamma = 1e-5
    assert abs(found[0] + bound) < 1e-3 and abs(found[1] - bound) < 1e-3
    search_rows.append((name, T, found[0], found[1], bound))
assert largest_map_error < 1e-3

# Bare rectangular barrier against wave matching, and refinement of the spikes
amp = scatter(FERMI, *rectangle)[0]
T, R = abs(amp[1, 0])**2, abs(amp[0, 0])**2
root_R = np.sqrt(R)
kappa = np.sqrt((HEIGHT - FERMI) / KINETIC)
T_matching = 1 / (1 + HEIGHT**2 * np.sinh(kappa * WIDTH)**2
                  / (4 * FERMI * (HEIGHT - FERMI)))
finer = make_barrier(lambda x: HEIGHT + 0 * x, WIDTH, 120)
T_finer = abs(scatter(FERMI, *finer)[0][1, 0])**2
assert abs(T - T_matching) < 1e-3
assert abs(T_finer - T_matching) < abs(T - T_matching)

# Extremal positions, densities and readings of the example
ends = {}
for label, phase, sign in (("max", 0.0, 1), ("min", np.pi, -1)):
    xl, xr = extreme_positions(amp, phase)
    n = densities(FERMI, rectangle, [xl, xr])
    f = reading(n)
    value = (f[0] - f[1]) / T
    assert abs(value - sign * root_R / T) < 1e-9
    ends[label] = (xl, xr, n, f, value)

# Two kinds of average over half a wavelength
offsets = period * np.arange(64) / 64
n_left = densities(FERMI, rectangle, -X_MIN - offsets)
n_right = densities(FERMI, rectangle, X_MIN + offsets)
density_average = (reading(n_left.mean(axis=0))
                   - reading(n_right.mean(axis=0))) / T
position_average = (reading(n_left).mean() - reading(n_right).mean()) / T
assert abs(density_average - R / T) < 1e-9
assert abs(position_average - (1 - np.sqrt(T)) / T) < 1e-9

# Finite coupling: both ends move up by gamma (1+R)/T to first order
slope_formula = (1 + R) / T
slopes, coupled = {}, {}
for label, (xl, xr, n, f, value) in ends.items():
    small = 1e-4
    P = probabilities(FERMI, rectangle, xl, xr, small * hv_f)
    slopes[label] = (resistance(P) - value) / small
    assert abs(slopes[label] / slope_formula - 1) < 0.01
    P = probabilities(FERMI, rectangle, xl, xr, 0.01 * hv_f)
    coupled[label] = resistance(P)

# Temperature: average every probability with the Fermi-window weight
u_grid = np.linspace(-15, 15, 61)
weights = 1 / np.cosh(u_grid / 2)**2
weights /= weights.sum()


def thermal_resistance(kelvin, xl, xr):
    P = sum(w * probabilities(FERMI + K_B * kelvin * u, rectangle, xl, xr, weak)
            for u, w in zip(u_grid, weights))
    return resistance(P)


thermal = {(q, label): thermal_resistance(q, *ends[label][:2])
           for q in (1.0, 4.0) for label in ends}

# Probe of finite width that adds the densities under it
PROBE_WIDTH = 5.0
nodes, node_weights = np.polynomial.legendre.leggauss(12)
contrast = np.sin(k_f * PROBE_WIDTH) / (k_f * PROBE_WIDTH)
wide = {}
for label, sign in (("max", 1), ("min", -1)):
    f = []
    for centre in ends[label][:2]:
        n = densities(FERMI, rectangle, centre + PROBE_WIDTH / 2 * nodes)
        f.append(reading(node_weights @ n / 2))
    wide[label] = (f[0] - f[1]) / T
    predicted = (1 - T / (1 + sign * root_R * contrast)) / T
    assert abs(wide[label] - predicted) < 1e-8

# Bias and second subband
BIAS = 0.1              # mV
SPACING = 20.0          # meV between the two lowest subband edges
current_nA = T * BIAS * 1e-3 / (UNIT_KOHM * 1e3) * 1e9
farthest = max(abs(x) for e in ends.values() for x in e[:2])
nearest = min(abs(x) for e in ends.values() for x in e[:2])
bias_phase = 2 * farthest * BIAS / hv_f
gap = SPACING - FERMI
tail_length = np.sqrt(KINETIC / gap)

print(f"effective mass {MASS_RATIO} m_e; Fermi energy {FERMI} meV")
print(f"barrier height {HEIGHT} meV; width {WIDTH} nm")
print(f"wave number {k_f:.5f} 1/nm; wavelength {2*period:.3f} nm")
print(f"half wavelength {period:.3f} nm; hbar*v {hv_f:.2f} meV nm")
print(f"T {T:.5f}; R {R:.5f}; sqrt(R) {root_R:.5f}")
print(f"T by wave matching {T_matching:.5f}")
print(f"shift of T, 60 to 120 spikes: {T_finer-T:.2e}")
print(f"h/2e^2 = {UNIT_KOHM:.4f} kOhm")
print(f"two-terminal resistance {UNIT_KOHM/T:.3f} kOhm")
print(f"bound sqrt(R)/T = {root_R/T:.5f} h/2e^2 = {UNIT_KOHM*root_R/T:.3f} kOhm")
for label, (xl, xr, n, f, value) in ends.items():
    print(f"{label}: probe positions {xl:.3f} and {xr:.3f} nm")
    print(f"{label}: left probe n1 {n[0,0]:.5f}, n2 {n[0,1]:.5f}")
    print(f"{label}: right probe n1 {n[1,0]:.5f}, n2 {n[1,1]:.5f}")
    print(f"{label}: readings f3 {f[0]:.5f}, f4 {f[1]:.5f}")
    print(f"{label}: resistance {value*UNIT_KOHM:.3f} kOhm")
    print(f"{label}: V3-V4 at {BIAS} mV bias: {(f[0]-f[1])*BIAS*1e3:.3f} uV")
print(f"current at {BIAS} mV bias: {current_nA:.4f} nA")
print("blind search, gamma = 1e-5, resistances in h/2e^2:")
for name, t_case, low, high, bound in search_rows:
    print(f"  {name}: T {t_case:.5f}, min {low:.5f}, max {high:.5f},"
          f" bound {bound:.5f}")
print(f"largest error of position formula {largest_map_error:.1e} h/2e^2")
print(f"density-averaged resistance {density_average*UNIT_KOHM:.3f} kOhm")
print(f"position-averaged resistance {position_average*UNIT_KOHM:.3f} kOhm")
print(f"coupling slope: formula {slope_formula:.4f}, at max"
      f" {slopes['max']:.4f}, at min {slopes['min']:.4f} h/2e^2")
print(f"first-order shift at gamma 0.01: {0.01*slope_formula*UNIT_KOHM:.3f} kOhm")
print(f"gamma 0.01: min {coupled['min']*UNIT_KOHM:.3f},"
      f" max {coupled['max']*UNIT_KOHM:.3f} kOhm")
for q in (1.0, 4.0):
    print(f"{q:.0f} K: min {thermal[q,'min']*UNIT_KOHM:.3f},"
          f" max {thermal[q,'max']*UNIT_KOHM:.3f} kOhm")
print(f"probe width {PROBE_WIDTH} nm: contrast factor {contrast:.4f}")
print(f"wide probe: min {wide['min']*UNIT_KOHM:.3f},"
      f" max {wide['max']*UNIT_KOHM:.3f} kOhm")
print(f"phase spread from {BIAS} mV bias: {bias_phase:.4f} rad")
print(f"subband spacing {SPACING} meV; second edge {gap} meV above Fermi energy")
print(f"second-subband thermal factor at 4 K: {np.exp(-gap/(K_B*4)):.1e}")
print(f"second-subband tail length {tail_length:.3f} nm")
print(f"tail amplitude at nearest probe"
      f" {np.exp(-(nearest-WIDTH/2)/tail_length):.4f} of its barrier-face value")
print("done: every assertion held")
```

It prints:

```
effective mass 0.07 m_e; Fermi energy 10.0 meV
barrier height 15.0 meV; width 10.0 nm
wave number 0.13555 1/nm; wavelength 46.355 nm
half wavelength 23.177 nm; hbar*v 147.55 meV nm
T 0.41821; R 0.58179; sqrt(R) 0.76275
T by wave matching 0.41817
shift of T, 60 to 120 spikes: -2.56e-05
h/2e^2 = 12.9064 kOhm
two-terminal resistance 30.861 kOhm
bound sqrt(R)/T = 1.82385 h/2e^2 = 23.539 kOhm
max: probe positions -33.023 and 33.023 nm
max: left probe n1 3.10730, n2 0.41821
max: right probe n1 0.41821, n2 3.10730
max: readings f3 0.88138, f4 0.11862
max: resistance 23.539 kOhm
max: V3-V4 at 0.1 mV bias: 76.275 uV
min: probe positions -21.434 and 21.434 nm
min: left probe n1 0.05629, n2 0.41821
min: right probe n1 0.41821, n2 0.05629
min: readings f3 0.11862, f4 0.88138
min: resistance -23.539 kOhm
min: V3-V4 at 0.1 mV bias: -76.275 uV
current at 0.1 mV bias: 3.2403 nA
blind search, gamma = 1e-5, resistances in h/2e^2:
  rectangle: T 0.41821, min -1.82382, max 1.82389, bound 1.82385
  ramp: T 0.32861, min -2.49346, max 2.49356, bound 2.49351
  well: T 0.85504, min -0.44528, max 0.44531, bound 0.44529
largest error of position formula 5.1e-05 h/2e^2
density-averaged resistance 17.955 kOhm
position-averaged resistance 10.904 kOhm
coupling slope: formula 3.7823, at max 3.7825, at min 3.7817 h/2e^2
first-order shift at gamma 0.01: 0.488 kOhm
gamma 0.01: min -23.058, max 24.030 kOhm
1 K: min -23.322, max 23.533 kOhm
4 K: min -20.240, max 23.433 kOhm
probe width 5.0 nm: contrast factor 0.9252
wide probe: min -12.992, max 23.294 kOhm
phase spread from 0.1 mV bias: 0.0448 rad
subband spacing 20.0 meV; second edge 10.0 meV above Fermi energy
second-subband thermal factor at 4 K: 2.5e-13
second-subband tail length 7.378 nm
tail amplitude at nearest probe 0.1078 of its barrier-face value
done: every assertion held
```
